# Does a weaker 1107 cm⁻¹ band prove oxygen precipitation in silicon?: test program

```python
"""
Result under test: a wafer that only loses oxygen through its faces can show
the same fall of the 1107 cm^-1 band as a wafer with uniform precipitation,
if absorption by the precipitates themselves is left out.
For initial interstitial content C0, thickness L, diffusivity D and time t,
with zero oxygen at both faces, the mean fractional loss is
    f = 4 sqrt(D t / pi) / L       (diffusion fronts not overlapping),
and this expression is an upper limit on out-diffusion at all times,
provided that no precipitates release oxygen.
Lengths are in cm and contents in cm^-3 unless a name says otherwise.
Material parameters are rough typical values for oxygen in silicon.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfc

BOLTZMANN_EV = constants.k / constants.e
D_PREFACTOR, D_ENERGY = 0.13, 2.53          # cm^2/s, eV
SOL_PREFACTOR, SOL_ENERGY = 9.0e22, 1.52    # cm^-3, eV
CALIBRATION = 3.1e17                        # content / peak absorption, cm^-2
INDEX = 3.42                                # infrared refractive index
thickness = 0.07
initial = 6.0e17
target_loss = 0.20
anneal_T = 1523.0
polish = 0.01                               # removed from each face
cells = 700                                 # one micrometre each


def diffusivity(T):
    return D_PREFACTOR * np.exp(-D_ENERGY / (BOLTZMANN_EV * T))


def solubility(T):
    return SOL_PREFACTOR * np.exp(-SOL_ENERGY / (BOLTZMANN_EV * T))


def loss_law(integrated_D):
    return 4 * np.sqrt(integrated_D / np.pi) / thickness


def grid_mean(values):
    return (values.sum() - 0.5 * (values[0] + values[-1])) / (len(values) - 1)


def finite_difference(times, surface=0.0, sink=0.0):
    """Scaled slab diffusion; time is D t/L^2 and content is C/C0."""
    def rate(_, inner):
        full = np.concatenate(([surface], inner, [surface]))
        return np.diff(full, 2) * cells**2 - sink * inner
    answer = solve_ivp(rate, (0, times[-1]), np.ones(cells - 1),
                       method="LSODA", t_eval=times, lband=1, uband=1,
                       rtol=1e-8, atol=1e-10)
    assert answer.success
    return np.array([np.concatenate(([surface], c, [surface]))
                     for c in answer.y.T])


# Construct the out-diffusion profile.
D = diffusivity(anneal_T)
Dt = np.pi * target_loss**2 * thickness**2 / 16
anneal_time = Dt / D
length = np.sqrt(Dt)
depth = np.linspace(0, thickness, cells + 1)
profile = erf(depth / (2 * length)) + erf((thickness - depth) / (2 * length)) - 1
scaled_time = Dt / thickness**2

# Diffusion equation against the error-function profile and loss law.
times = np.array([scaled_time, 0.03, 0.10, 0.20])
numerical = finite_difference(times)
losses = np.array([1 - grid_mean(c) for c in numerical])
limits = loss_law(times * thickness**2)
profile_error = np.max(np.abs(numerical[0] - profile))
assert profile_error < 3e-4                 # spatial discretization error
assert abs(losses[0] - target_loss) < 2e-4
assert np.all(losses <= limits + 1e-4)
assert losses[-1] < 0.95 * limits[-1]
assert np.max(numerical) <= 1 + 1e-6
assert initial * np.max(numerical) < solubility(anneal_T)

# Other surface contents, including a surface pinned at the solubility.
oxide_ratio = solubility(anneal_T) / initial
surface_losses = []
for ratio in (0.1, oxide_ratio):
    direct = 1 - grid_mean(finite_difference(times[:1], surface=ratio)[0])
    formula = (1 - ratio) * target_loss
    assert abs(direct - formula) < 2e-4
    surface_losses.append(formula)

# Internal loss at the same time cannot increase the surface outflow.
sink_rate = 0.5 / scaled_time
sink_times = scaled_time * np.linspace(0, 1, 401)**2
sink_means = np.array([grid_mean(c) for c in
                       finite_difference(sink_times, sink=sink_rate)])
internal_loss = sink_rate * np.sum(
    0.5 * (sink_means[1:] + sink_means[:-1]) * np.diff(sink_times))
outflow_with_sink = 1 - sink_means[-1] - internal_loss
assert 0 < outflow_with_sink < 0.95 * target_loss

# Remove both surface layers and measure the remaining wafer.
x = polish / (2 * length)
ierfc = np.exp(-x**2) / np.sqrt(np.pi) - x * erfc(x)
polished_loss = 4 * length * ierfc / (thickness - 2 * polish)
cut = round(polish / thickness * cells)
direct_polished = 1 - grid_mean(numerical[0][cut:cells + 1 - cut])
assert abs(direct_polished - polished_loss) < 2e-4


# Coherent multilayer optics, averaged over one interference fringe.
# Only interstitial oxygen absorbs here. Real SiO2 precipitates also absorb near
# 1107 cm^-1; for small amorphous spheres a rough estimate puts the transmittance
# of the precipitated wafer at 0.469-0.472, below that of the out-diffused one.
def coherent_transmittance(content):
    wave = 1107 + np.arange(64) / 64 / (2 * INDEX * thickness)
    m11 = np.ones(64, complex)
    m22 = m11.copy()
    m12 = np.zeros(64, complex)
    m21 = m12.copy()
    for value in 0.5 * (content[1:] + content[:-1]):
        absorption = initial * value / CALIBRATION
        n = INDEX + 1j * absorption / (4 * np.pi * wave)
        phase = 2 * np.pi * wave * n * thickness / cells
        c, s = np.cos(phase), -1j * np.sin(phase)
        m11, m12, m21, m22 = (m11 * c + m12 * s * n, m11 * s / n + m12 * c,
                              m21 * c + m22 * s * n, m21 * s / n + m22 * c)
    return np.mean(np.abs(2 / (m11 + m12 + m21 + m22))**2)


reflectance = ((INDEX - 1) / (INDEX + 1))**2


def averaged_formula(mean_content):
    optical_depth = initial * mean_content * thickness / CALIBRATION
    return ((1 - reflectance)**2 * np.exp(-optical_depth)
            / (1 - reflectance**2 * np.exp(-2 * optical_depth)))


flat = np.full(cells + 1, 1 - target_loss)
T_start = coherent_transmittance(np.ones(cells + 1))
T_out = coherent_transmittance(profile)
T_flat = coherent_transmittance(flat)
assert abs(T_start - averaged_formula(1.0)) < 1e-5
assert abs(T_out - averaged_formula(1 - target_loss)) < 1e-5
assert abs(T_out - T_flat) < 2e-3 * (T_flat - T_start)

# Upper limit for a common two-step precipitation anneal.
two_steps = ((1023.0, 4.0), (1323.0, 16.0))  # K, hours
two_step_Dt = sum(diffusivity(T) * hours * 3600 for T, hours in two_steps)
two_step_limit = loss_law(two_step_Dt)
rival_solubility = solubility(two_steps[1][0])
assert rival_solubility < (1 - target_loss) * initial
assert two_step_limit < target_loss

# Effects during cooling at a constant rate. Precipitates grow from negligible
# radius, and interface energy, which would slow their growth, is left out.
cool_rate = 10 / 60                         # K/s
cool_Dt = quad(diffusivity, 800, anneal_T)[0] / cool_rate
cool_extra = loss_law(Dt + cool_Dt) - target_loss
solvus_T = SOL_ENERGY / (BOLTZMANN_EV * np.log(SOL_PREFACTOR / initial))
oxide_density = 2.2                         # g/cm^3
oxide_molar_mass = 60.08                    # g/mol
oxygen_in_oxide = 2 * oxide_density * constants.N_A / oxide_molar_mass
growth_integral = quad(
    lambda T: diffusivity(T) * (initial - solubility(T)), 800, solvus_T)[0]
radius = np.sqrt(2 * growth_integral / (cool_rate * oxygen_in_oxide))
nuclei = 1.0e9                              # assumed number per cm^3
cool_precipitated = (nuclei * 4 * np.pi * radius**3 / 3
                     * oxygen_in_oxide / initial)
assert cool_precipitated < 0.01

# Moving-boundary solution R = 2 q sqrt(D t) tests quasi-steady growth.
supersaturation = initial / oxygen_in_oxide


def boundary_balance(q):
    tail = (quad(lambda u: np.exp(-u*u) / u**2, q, 1, limit=200)[0]
            + quad(lambda u: np.exp(-u*u) / u**2, 1, np.inf)[0])
    return 2 * q**3 * np.exp(q*q) * tail - supersaturation


q_exact = brentq(boundary_balance, 1e-4, 0.1)
growth_ratio = 4 * q_exact**2 / (2 * supersaturation)
assert abs(growth_ratio - 1) < 0.01         # finite-supersaturation correction

energy_shift = 0.10
time_factor = np.exp(energy_shift / (BOLTZMANN_EV * anneal_T))

print(f"Wafer thickness: {thickness*1e4:.0f} micrometre")
print(f"Initial interstitial oxygen: {initial:.2e} cm^-3")
print(f"Target mean loss: {100*target_loss:.1f} %")
print(f"Anneal temperature: {anneal_T:.0f} K")
print(f"Diffusivity prefactor: {D_PREFACTOR:.2f} cm^2/s")
print(f"Diffusion energy: {D_ENERGY:.2f} eV")
print(f"Solubility prefactor: {SOL_PREFACTOR:.1e} cm^-3")
print(f"Solution energy: {SOL_ENERGY:.2f} eV")
print(f"Thermal energy at anneal: {BOLTZMANN_EV*anneal_T:.4f} eV")
print(f"Diffusivity at anneal: {D:.3e} cm^2/s")
print(f"Solubility at anneal: {solubility(anneal_T):.3e} cm^-3")
print(f"Required D*t: {Dt:.3e} cm^2")
print(f"Diffusion length sqrt(D*t): {length*1e4:.2f} micrometre"
      f" = {length*1e8:.3e} angstrom")
print(f"Required anneal time: {anneal_time/3600:.2f} h")
for micrometres in (0, 25, 50, 100, 200, 350):
    print(f"C/C0 at depth {micrometres} micrometre: {profile[micrometres]:.4f}")
print(f"Final mean interstitial oxygen in either wafer: {(1-target_loss)*initial:.2e} cm^-3")
print(f"Precipitated oxygen in rival wafer: {target_loss*initial:.2e} cm^-3")
print(f"Finite-difference mean loss: {100*losses[0]:.3f} %")
print(f"Largest C/C0 profile difference: {profile_error:.1e}")
print(f"Long-time check, D*t/L^2: {times[-1]:.2f}")
print(f"Long-time loss, numerical: {100*losses[-1]:.1f} %")
print(f"Long-time upper expression: {100*limits[-1]:.1f} %")
print(f"Outflow with internal sink: {100*outflow_with_sink:.2f} % of C0")
print(f"Optical calibration: {CALIBRATION:.2e} cm^-2")
print(f"Refractive index: {INDEX:.2f}; face reflectance: {reflectance:.4f}")
print(f"Initial peak absorption: {initial/CALIBRATION:.3f} cm^-1")
print(f"Final mean peak absorption: {(1-target_loss)*initial/CALIBRATION:.3f} cm^-1")
print(f"Transmittance, initial: {T_start:.5f}")
print(f"Transmittance, out-diffused: {T_out:.5f}")
print(f"Transmittance, uniform precipitation (precipitate absorption omitted): {T_flat:.5f}")
print(f"Out-diffused minus uniform transmittance (not converged in layer thickness): {T_out-T_flat:.1e}")
print(f"Layer removed from each face: {polish*1e4:.0f} micrometre")
print(f"Remaining loss after polishing, out-diffused: {100*polished_loss:.2f} %")
print(f"Loss with surface at 0.1 C0: {100*surface_losses[0]:.2f} %")
print(f"Band change with oxidised surface: {-100*surface_losses[1]:+.2f} %")
for step, (temperature, hours) in enumerate(two_steps, 1):
    print(f"Two-step anneal, step {step}: {temperature:.0f} K for {hours:.0f} h")
print(f"Solubility in second step: {rival_solubility:.2e} cm^-3")
print(f"Two-step integrated D*t: {two_step_Dt:.3e} cm^2")
print(f"Two-step out-diffusion upper limit: {100*two_step_limit:.2f} %")
print(f"Minimum internal part of a 20 % fall, for this diffusivity: {100*(target_loss-two_step_limit):.2f} % of C0")
print(f"Cooling rate: {cool_rate*60:.0f} K/min")
print(f"Extra out-diffusion on cooling: {100*cool_extra:.3f} % of C0")
print(f"Temperature where solubility equals C0: {solvus_T:.0f} K")
print(f"Assumed nuclei on cooling: {nuclei:.1e} cm^-3")
print(f"Oxygen density in SiO2: {oxygen_in_oxide:.2e} cm^-3")
print(f"Precipitate radius after cooling: {radius*1e7:.1f} nm")
print(f"Oxygen precipitated on cooling: {100*cool_precipitated:.3f} % of C0")
print(f"Moving-boundary / quasi-steady R^2: {growth_ratio:.4f}")
print(f"Time factor for +{energy_shift:.2f} eV diffusion energy: {time_factor:.2f}")
print("all tests passed")
```

Output:

```
Wafer thickness: 700 micrometre
Initial interstitial oxygen: 6.00e+17 cm^-3
Target mean loss: 20.0 %
Anneal temperature: 1523 K
Diffusivity prefactor: 0.13 cm^2/s
Diffusion energy: 2.53 eV
Solubility prefactor: 9.0e+22 cm^-3
Solution energy: 1.52 eV
Thermal energy at anneal: 0.1312 eV
Diffusivity at anneal: 5.519e-10 cm^2/s
Solubility at anneal: 8.402e+17 cm^-3
Required D*t: 3.848e-05 cm^2
Diffusion length sqrt(D*t): 62.04 micrometre = 6.204e+05 angstrom
Required anneal time: 19.37 h
C/C0 at depth 0 micrometre: -0.0000
C/C0 at depth 25 micrometre: 0.2243
C/C0 at depth 50 micrometre: 0.4313
C/C0 at depth 100 micrometre: 0.7456
C/C0 at depth 200 micrometre: 0.9774
C/C0 at depth 350 micrometre: 0.9999
Final mean interstitial oxygen in either wafer: 4.80e+17 cm^-3
Precipitated oxygen in rival wafer: 1.20e+17 cm^-3
Finite-difference mean loss: 20.000 %
Largest C/C0 profile difference: 3.5e-06
Long-time check, D*t/L^2: 0.20
Long-time loss, numerical: 88.7 %
Long-time upper expression: 100.9 %
Outflow with internal sink: 17.11 % of C0
Optical calibration: 3.10e+17 cm^-2
Refractive index: 3.42; face reflectance: 0.2998
Initial peak absorption: 1.935 cm^-1
Final mean peak absorption: 1.548 cm^-1
Transmittance, initial: 0.45970
Transmittance, out-diffused: 0.47427
Transmittance, uniform precipitation (precipitate absorption omitted): 0.47427
Out-diffused minus uniform transmittance (not converged in layer thickness): 3.0e-08
Layer removed from each face: 100 micrometre
Remaining loss after polishing, out-diffused: 4.45 %
Loss with surface at 0.1 C0: 18.00 %
Band change with oxidised surface: +8.01 %
Two-step anneal, step 1: 1023 K for 4 h
Two-step anneal, step 2: 1323 K for 16 h
Solubility in second step: 1.46e+17 cm^-3
Two-step integrated D*t: 1.725e-06 cm^2
Two-step out-diffusion upper limit: 4.23 %
Minimum internal part of a 20 % fall, for this diffusivity: 15.77 % of C0
Cooling rate: 10 K/min
Extra out-diffusion on cooling: 0.062 % of C0
Temperature where solubility equals C0: 1480 K
Assumed nuclei on cooling: 1.0e+09 cm^-3
Oxygen density in SiO2: 4.41e+22 cm^-3
Precipitate radius after cooling: 11.1 nm
Oxygen precipitated on cooling: 0.043 % of C0
Moving-boundary / quasi-steady R^2: 1.0046
Time factor for +0.10 eV diffusion energy: 2.14
all tests passed
```
